\section*{The variational ground state of a donor in an ellipsoidal valley}

A donor with one positive charge sits at the origin of a crystal with isotropic static relative permittivity $\varepsilon$. Its electron belongs to a single ellipsoidal valley whose symmetry axis is $z$. The longitudinal mass is $m_l$ and the transverse mass is $m_t$, both counted in units of the free-electron mass $m_e$, and $m_t<m_l$. In effective-mass theory with a screened Coulomb potential, the envelope function $F$ obeys
\begin{equation}
\left[-\frac{\hbar^2}{2m_tm_e}\left(\partial_x^2+\partial_y^2\right)-\frac{\hbar^2}{2m_lm_e}\partial_z^2-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\right]F=EF .
\label{eq:ema}
\end{equation}
Energies are measured from the valley bottom, so a bound state has $E<0$ and binding energy $-E$. The seven problems below build an estimate of the lowest $E$. Each pause asks for a prediction; write yours down before reading on.

\section*{Problem 1. Remove the units}

Find a length unit $a_*$ and an energy unit $R_*$ that turn the operator in (\ref{eq:ema}) into one with a single parameter.

\textbf{Pause.} The equation contains two masses and one permittivity. Which combination of them can survive a change of units?

\subsection*{Solution}

A change of units can fix two coefficients. We fix the transverse kinetic coefficient at 1 and the Coulomb coefficient at 2. With lengths counted in $a_*$, this requires
\begin{equation}
\frac{\hbar^2}{2m_tm_ea_*^2}=R_*,\qquad \frac{e^2}{4\pi\varepsilon_0\varepsilon a_*}=2R_* .
\end{equation}
Dividing one condition by the other gives $a_*$, and either condition then gives $R_*$. In terms of the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(m_ee^2)$ and the Rydberg energy $\mathrm{Ry}=\hbar^2/(2m_ea_0^2)$,
\begin{equation}
a_*=\frac{\varepsilon}{m_t}\,a_0,\qquad R_*=\frac{m_t}{\varepsilon^2}\,\mathrm{Ry}.
\label{eq:units}
\end{equation}
The scaled operator is
\begin{equation}
H=-\partial_x^2-\partial_y^2-\gamma\,\partial_z^2-\frac{2}{r},\qquad \gamma=\frac{m_t}{m_l}.
\label{eq:H}
\end{equation}
The mass ratio survives, with $0<\gamma<1$. The permittivity has moved entirely into the units. From here to the end of Problem 6, lengths are in $a_*$ and energies in $R_*$.

\section*{Problem 2. Choose a shape and find its kinetic energy}

Take the trial function
\begin{equation}
F=\exp\left[-\sqrt{\frac{\rho^2}{a^2}+\frac{z^2}{b^2}}\,\right],\qquad \rho^2=x^2+y^2,\quad 0<b<a,
\label{eq:trial}
\end{equation}
and compute its normalisation integral and its mean kinetic energy.

\textbf{Pause.} Motion along $z$ has the heavier mass. Why does this suggest $b<a$ rather than $b>a$?

\subsection*{Solution}

Squeezing the function along $z$ costs kinetic energy with the small coefficient $\gamma$, and it brings charge closer to the donor. A flattened shape is therefore a promising choice, and we restrict the family to it.

For a real function, integration by parts turns the mean energy into
\begin{equation}
E[F]=\frac{\int\left[(\partial_xF)^2+(\partial_yF)^2+\gamma(\partial_zF)^2-2F^2/r\right]d^3r}{\int F^2\,d^3r}.
\label{eq:rayleigh}
\end{equation}
By the variational theorem, $E[F]$ is never below the ground-state energy $E_0$ of $H$.

Now stretch the coordinates: $x=au$, $y=av$, $z=bw$, with $s^2=u^2+v^2+w^2$. The trial function becomes $e^{-s}$, a sphere, and the volume element becomes $a^2b\,du\,dv\,dw$. Hence
\begin{equation}
\int F^2\,d^3r=a^2b\int_0^\infty 4\pi s^2e^{-2s}\,ds=\pi a^2b .
\label{eq:norm}
\end{equation}

\textbf{Pause.} In the stretched coordinates, how must the squared gradient be shared among the three directions?

It is shared equally, because $e^{-s}$ is spherical. Its squared gradient is $(\partial_uF)^2+(\partial_vF)^2+(\partial_wF)^2=e^{-2s}$, which equals $F^2$. Each direction therefore has the mean value $1/3$. Returning to $x$, $y$ and $z$ divides these values by $a^2$, $a^2$ and $b^2$:
\begin{equation}
T(a,b)=\frac13\left(\frac{2}{a^2}+\frac{\gamma}{b^2}\right).
\label{eq:T}
\end{equation}

\section*{Problem 3. Find the Coulomb energy}

Compute the mean of $-2/r$ in the state (\ref{eq:trial}) and write down the total energy.

\textbf{Pause.} The stretching made the wave function spherical. What has it done to the potential?

\subsection*{Solution}

The anisotropy now sits in the distance $r$. With $\mu=w/s$, the cosine of the polar angle in stretched space,
\begin{equation}
r=s\sqrt{a^2(1-\mu^2)+b^2\mu^2}=s\sqrt{a^2-(a^2-b^2)\mu^2}.
\end{equation}
The radial and angular integrals separate. Using the norm (\ref{eq:norm}), we find
\begin{equation}
\left\langle\frac1r\right\rangle=\frac1\pi\int_0^\infty s\,e^{-2s}\,ds\;\,2\pi\int_{-1}^{1}\frac{d\mu}{\sqrt{a^2-(a^2-b^2)\mu^2}} .
\end{equation}
The radial integral is $1/4$. The angular integral is an inverse sine, with value
\begin{equation}
\int_{-1}^{1}\frac{d\mu}{\sqrt{a^2-(a^2-b^2)\mu^2}}=\frac{2}{\sqrt{a^2-b^2}}\arcsin\sqrt{1-\frac{b^2}{a^2}} .
\end{equation}
Multiplying the factors and adding the kinetic energy (\ref{eq:T}) gives
\begin{equation}
E(a,b)=\frac13\left(\frac{2}{a^2}+\frac{\gamma}{b^2}\right)-\frac{2\arcsin\sqrt{1-b^2/a^2}}{\sqrt{a^2-b^2}} .
\label{eq:E}
\end{equation}

\textbf{Pause.} What should the second term become when $b\to a$?

For a small argument, the inverse sine approaches its argument, here $\sqrt{a^2-b^2}/a$. The second term tends to $-2/a$, the Coulomb energy of a spherical exponential.

\section*{Problem 4. Let the overall size adjust itself}

Keep the ratio $b/a$ fixed and minimise (\ref{eq:E}) over the size $a$.

\textbf{Pause.} When $a$ and $b$ grow together, how do the kinetic and Coulomb terms scale? What does that say about their ratio at the minimum?

\subsection*{Solution}

Describe the shape by an angle $\theta$ between 0 and $\pi/2$:
\begin{equation}
\frac ba=\cos\theta,\qquad \sqrt{a^2-b^2}=a\sin\theta .
\end{equation}
The inverse sine in (\ref{eq:E}) is then $\theta$ itself. With
\begin{equation}
K=2+\frac{\gamma}{\cos^2\theta},\qquad g=\frac{\theta}{\sin\theta},
\end{equation}
the energy is a quadratic in $1/a$, and we complete the square:
\begin{equation}
E=\frac{K}{3a^2}-\frac{2g}{a}=\frac K3\left(\frac1a-\frac{3g}{K}\right)^2-\frac{3g^2}{K}.
\end{equation}
The minimum lies at
\begin{equation}
a=\frac{K}{3g},\qquad E=-W(\theta),\qquad W(\theta)=\frac{3\theta^2}{\sin^2\theta\,\left(2+\gamma/\cos^2\theta\right)} .
\label{eq:W}
\end{equation}
There the kinetic energy is $K/(3a^2)=3g^2/K=W$ and the Coulomb energy is $-2g/a=-2W$. This is the virial ratio that the scaling with $1/a^2$ and $1/a$ demands. It will serve as a check on the numbers later.

The spherical limit $\theta\to0$ gives
\begin{equation}
W(0)=\frac{3}{2+\gamma},
\label{eq:sphere}
\end{equation}
the best binding energy that a function with $a=b$ can reach.

\section*{Problem 5. Find the best shape}

Maximise $W(\theta)$, and show that the maximum is unique for every $\gamma$ between 0 and 1.

\textbf{Pause.} Setting the derivative to zero gives a transcendental equation for $\theta$. Would it be easier to solve that equation for $\gamma$?

\subsection*{Solution}

It would, because $\gamma$ enters linearly. Differentiating the logarithm of $W$ gives
\begin{equation}
\frac{d\ln W}{d\theta}=\frac2\theta-\frac{2}{\sin\theta\cos\theta}+\frac{4\sin\theta\cos\theta}{2\cos^2\theta+\gamma}.
\end{equation}
Over a common denominator this is
\begin{equation}
\frac{d\ln W}{d\theta}=\frac{2(\theta-\sin\theta\cos\theta)\,\left[\Gamma(\theta)-\gamma\right]}{\theta\sin\theta\cos\theta\,(2\cos^2\theta+\gamma)},
\label{eq:slope}
\end{equation}
where
\begin{equation}
\Gamma(\theta)=\frac{2\cos^3\theta\,(\sin\theta-\theta\cos\theta)}{\theta-\sin\theta\cos\theta}.
\label{eq:Gamma}
\end{equation}
Every factor outside the bracket is positive for $0<\theta<\pi/2$. A stationary shape therefore satisfies $\Gamma(\theta)=\gamma$.

\textbf{Pause.} What property of $\Gamma$ would guarantee one solution, and make it a maximum of $W$?

It is enough that $\Gamma$ falls steadily from 1 to 0. To show this, write $\Gamma=2\cos^2\theta\;p/q$ with
\begin{equation}
p=\cos\theta\,(\sin\theta-\theta\cos\theta),\qquad q=\theta-\sin\theta\cos\theta .
\end{equation}
Both functions vanish at $\theta=0$, and $q'=2\sin^2\theta$ is positive. Their derivatives have the ratio
\begin{equation}
\frac{p'}{q'}=\theta\cot\theta-\frac12 .
\end{equation}
The function $\theta\cot\theta$ decreases, since its derivative is $-(\theta-\sin\theta\cos\theta)/\sin^2\theta$. By the monotone form of l'H\^opital's rule, $p/q$ decreases too. It is positive because $\tan\theta>\theta$. Thus $\Gamma$ is a product of positive decreasing functions. At $\theta\to0$ the ratio $p/q$ tends to $1/2$, so $\Gamma\to1$; at $\theta\to\pi/2$ the cosine gives $\Gamma\to0$.

For a given $\gamma$, the slope (\ref{eq:slope}) is then positive up to one angle and negative beyond it. That angle is the unique maximum of $W$. There, the condition $\Gamma=\gamma$ can be rearranged as
\begin{equation}
2\cos^2\theta+\gamma=\frac{2\theta\sin^2\theta\cos^2\theta}{\theta-\sin\theta\cos\theta}.
\end{equation}
Inserting this into (\ref{eq:W}) removes $\gamma$ and leaves the full solution in terms of one angle:
\begin{equation}
a=\frac{2\sin^3\theta}{3(\theta-\sin\theta\cos\theta)},\quad b=a\cos\theta,\quad W=\frac{3\theta(\theta-\sin\theta\cos\theta)}{2\sin^4\theta}.
\label{eq:solution}
\end{equation}
Solve $\Gamma(\theta)=\gamma$ once, and the two radii and the energy follow without further minimisation.

\section*{Problem 6. Test the two ends}

Find the variational energy for $\gamma\to1$ and for $\gamma\to0$. Then find a lower bound on the true ground-state energy $E_0$ of (\ref{eq:H}).

\textbf{Pause.} At $\gamma=1$ the operator is that of hydrogen. Which values of $a$, $b$ and $W$ must appear?

\subsection*{Solution}

For $\gamma\to1$ the angle tends to zero, and $\theta-\sin\theta\cos\theta$ approaches $2\theta^3/3$. Equation (\ref{eq:solution}) gives $a\to1$, $b\to1$ and $W\to1$, the hydrogen ground state in these units.

For $\gamma\to0$ the angle tends to $\pi/2$. The same equation gives
\begin{equation}
a\to\frac{4}{3\pi},\qquad b\to0,\qquad E\to-\frac{3\pi^2}{8}=-3.70.
\label{eq:flat}
\end{equation}
The electron collapses into the plane $z=0$, while its radius in that plane stays finite.

\textbf{Pause.} The variational theorem bounds $E_0$ from above. Which terms of $H$ could you weaken to bound it from below?

Drop the longitudinal kinetic energy, which is not negative, and replace $1/r$ by the larger $1/\rho$. What remains is a problem in the plane. Let $\nabla_\perp$ be the gradient in $x$ and $y$, and $\hat\rho$ the unit vector pointing away from the axis. For a real function that decays at infinity and is regular on the axis,
\begin{equation}
0\le\int\left|\nabla_\perp F+2F\hat\rho\right|^2d^3r=\int\left[|\nabla_\perp F|^2+4F^2-\frac{2F^2}{\rho}\right]d^3r .
\end{equation}
The last term comes from the cross term $2\hat\rho\cdot\nabla_\perp F^2$ by integration by parts, because the divergence of $\hat\rho$ is $1/\rho$. The inequality says that the planar energy per unit norm is at least $-4$. Therefore
\begin{equation}
-4\le E_0\le-W .
\label{eq:bracket}
\end{equation}

\section*{Problem 7. A donor in germanium}

Apply the result to germanium with the given masses $m_l=1.59$ and $m_t=0.082$. The static dielectric constant is $\varepsilon=16.2$ at 300 K (compiled value, Ioffe Institute). Find the two radii and the binding energy.

\textbf{Pause.} The masses differ strongly here. Do you expect $W$ to lie nearer to the hydrogen value 1 or to the flat limit (\ref{eq:flat})?

\subsection*{Solution}

\textbf{Units.} From (\ref{eq:units}) and (\ref{eq:H}),
\begin{equation}
a_*=10.5\ \mathrm{nm},\qquad R_*=4.25\ \mathrm{meV},\qquad \gamma=0.0516.
\end{equation}

\textbf{Shape.} Bracket the angle with two simple shapes. Equation (\ref{eq:Gamma}) gives $\Gamma=0.0430$ for $b/a=1/3$ and $\Gamma=0.0731$ for $b/a=2/5$. The required $\gamma$ lies between these values, and $\Gamma$ is monotone, so the solution lies between these shapes. Solving $\Gamma(\theta)=\gamma$ numerically gives
\begin{equation}
\theta=1.208\ \mathrm{rad},\qquad \frac ba=0.355.
\end{equation}

\textbf{Size and energy.} Equation (\ref{eq:solution}) then gives $a=0.622$, $b=0.221$ and $W=2.08$ in scaled units. Multiplying by $a_*$ and $R_*$ gives
\begin{equation}
a=6.50\ \mathrm{nm},\qquad b=2.31\ \mathrm{nm},\qquad -E=8.84\ \mathrm{meV}.
\end{equation}
In answer to the pause, $W$ lies nearer to 1 than to the flat limit.

\textbf{Pause.} How can you check $W$ without repeating the minimisation?

Use the virial ratio from Problem 4: the kinetic energy must equal $W$. In units of $R_*$ the transverse part is $2/(3a^2)=1.73$ and the longitudinal part is $\gamma/(3b^2)=0.354$. Their sum is $2.08$, which agrees with $W$.

\textbf{What the flattening gains.} The best spherical function, from (\ref{eq:sphere}), binds the electron by $6.22$ meV. The flattened function raises this by the factor $1.42$.

\textbf{What has been established.} The bracket (\ref{eq:bracket}) places the binding energy of the model donor between $8.84$ meV and $17.0$ meV. These values rest on one ellipsoidal valley with the given masses, a Coulomb potential screened by the static constant at 300 K, and the envelope equation (\ref{eq:ema}).